# Planar pendulum in combined fields: algebraic Whittaker–Hill states

## Premises and result

The planar pendulum in combined fields is the eigenvalue problem $H\psi=E\psi$ with

$$H=-\frac{d^2}{d\theta^2}-\eta\cos\theta-\zeta\cos^2\theta . \tag{1}$$

Since $\cos^2\theta=(1+\cos2\theta)/2$, the potential contains a first and a second harmonic of the angle, and $H\psi=E\psi$ is the Whittaker–Hill equation. We use the following premises and conventions.

1. The dimensionless strengths $\eta$ and $\zeta$ are positive. The shift $\theta\to\theta+\pi$ reverses the sign of $\eta$ and changes nothing else in (1), so negative $\eta$ needs no separate treatment.
2. The wavefunction is either periodic, $\psi(\theta+2\pi)=\psi(\theta)$, or antiperiodic, $\psi(\theta+2\pi)=-\psi(\theta)$. We call these two eigenvalue problems the two *sectors*. In each sector the levels are numbered $E_0,E_1,\dots$ in ascending order, with multiplicity.
3. *Even* and *odd*, said of a state, refer to the reflection $\theta\to-\theta$.

Four abbreviations are used throughout:

$$\beta=\sqrt\zeta,\qquad \kappa=\frac{\eta}{\sqrt\zeta},\qquad j=\frac{\kappa-1}{2},\qquad \varepsilon=E+\zeta . \tag{2}$$

**Result.** If $\kappa$ is a positive integer, $H$ has $\kappa$ eigenfunctions of the form

$$\psi(\theta)=e^{\sqrt\zeta\cos\theta}\sum_{m=-j}^{j}c_m e^{im\theta}, \tag{3}$$

where $m$ advances in unit steps. They are periodic for odd $\kappa$ and antiperiodic for even $\kappa$. Their energies follow from a $\kappa\times\kappa$ matrix, and for that reason we call them *algebraic*. They are nondegenerate and are the $\kappa$ lowest levels of their sector. Every higher level of that sector is doubly degenerate.

## The torsional problem in the form (1)

Consider a model molecule of the butadiene type, in which two rigid groups turn about the bond that joins them. Let $\theta$ be the dihedral angle, with $\theta=0$ called trans and $\theta=\pi$ called cis. We take the torsion as the sole degree of freedom, with a constant reduced moment of inertia $I_r$ and a two-term potential:

$$H_{\rm tor}=-B\frac{d^2}{d\theta^2}+V(\theta),\qquad V(\theta)=\frac{V_1}{2}(1-\cos\theta)+\frac{V_2}{2}(1-\cos2\theta). \tag{4}$$

Here $B=\hbar^2/(2I_r)$, and $V_1,V_2>0$. The identity $1-\cos2\theta=2-2\cos^2\theta$ gives

$$V(\theta)=\frac{V_1}{2}+V_2-\frac{V_1}{2}\cos\theta-V_2\cos^2\theta .$$

Hence $H_{\rm tor}=BH+V_1/2+V_2$, with

$$\eta=\frac{V_1}{2B},\qquad \zeta=\frac{V_2}{B},\qquad \kappa=\frac{V_1}{2\sqrt{BV_2}} . \tag{5}$$

The torsional energy $W$, measured from $V(0)=0$, is $BE+V_1/2+V_2$. Because $V_2=B\zeta$, this is

$$W=\frac{V_1}{2}+B\varepsilon . \tag{6}$$

The angles $\theta$ and $\theta+2\pi$ describe the same configuration, and we require the torsional wavefunction to be single-valued. The torsion therefore lives in the periodic sector, and the result applies to it when $V_1=2\kappa\sqrt{BV_2}$ with odd $\kappa$.

## Step 1: remove the second harmonic

Write

$$\psi(\theta)=e^{\beta\cos\theta}\,\phi(\theta).$$

The exponential is smooth, positive, even and $2\pi$-periodic. Thus no solution is lost by this substitution, and $\phi$ has the same sector, the same parity and the same zeros as $\psi$. Differentiating twice gives

$$\psi'=e^{\beta\cos\theta}\left(\phi'-\beta\sin\theta\,\phi\right),$$

$$\psi''=e^{\beta\cos\theta}\left(\phi''-2\beta\sin\theta\,\phi'-\beta\cos\theta\,\phi+\beta^2\sin^2\theta\,\phi\right).$$

Insert this in (1), with $\eta=\kappa\beta$ and $\zeta=\beta^2$:

$$H\psi=e^{\beta\cos\theta}\left[-\phi''+2\beta\sin\theta\,\phi'-(\kappa-1)\beta\cos\theta\,\phi-\beta^2\left(\sin^2\theta+\cos^2\theta\right)\phi\right].$$

The choice $\beta^2=\zeta$ has made the coefficient of $\sin^2\theta$ from the kinetic energy equal to that of $\cos^2\theta$ from the potential. The two terms add to the constant $-\zeta$, which we move to the other side of the eigenvalue equation. With $\kappa-1=2j$, the equation $H\psi=E\psi$ is equivalent to

$$L\phi=\varepsilon\phi,\qquad L=-\frac{d^2}{d\theta^2}+2\beta\sin\theta\,\frac{d}{d\theta}-2j\beta\cos\theta . \tag{7}$$

So far $\kappa$ may be any positive number.

## Step 2: act on a Fourier mode

Let $e_m=e^{im\theta}$. Since $e_m(\theta+2\pi)=e^{2\pi im}e_m(\theta)$, integer $m$ spans the periodic sector and half-odd-integer $m$ spans the antiperiodic sector. Writing the sine and cosine as exponentials, the three terms of $L$ give

$$-e_m''=m^2e_m,$$

$$2\beta\sin\theta\;e_m'=\beta m\,(e_{m+1}-e_{m-1}),$$

$$-2j\beta\cos\theta\;e_m=-\beta j\,(e_{m+1}+e_{m-1}).$$

Their sum is

$$Le_m=m^2e_m-\beta(j-m)\,e_{m+1}-\beta(j+m)\,e_{m-1}. \tag{8}$$

The operator $L$ therefore couples each mode to its two neighbours. The upward coupling vanishes at $m=j$, and the downward coupling vanishes at $m=-j$.

The coefficients of the differential equation (7) are smooth, so its solutions are smooth. The Fourier coefficients of an eigenfunction $\phi=\sum_m c_me_m$ then decay faster than any power of $|m|$, and $L$ may be applied term by term. The mode $e_m$ receives contributions from $Le_{m-1}$, $Le_m$ and $Le_{m+1}$. Collecting them turns (7) into the recurrence

$$(m^2-\varepsilon)\,c_m-\beta(j-m+1)\,c_{m-1}-\beta(j+m+1)\,c_{m+1}=0 . \tag{9}$$

## Step 3: find when the series terminates

Suppose that $\phi$ is a finite sum whose highest and lowest modes with nonzero coefficients are $m_+$ and $m_-$. Equation (9) at $m=m_++1$ and at $m=m_--1$ reduces to

$$\beta(j-m_+)\,c_{m_+}=0,\qquad \beta(j+m_-)\,c_{m_-}=0 .$$

As $\beta>0$, it follows that $m_+=j$ and $m_-=-j$. The difference $m_+-m_-=2j=\kappa-1$ counts unit steps and must be a non-negative integer. A terminating series for $\phi$ thus requires $\kappa$ to be a positive integer.

Conversely, let $\kappa$ be a positive integer, as it is from here on, and define

$$\mathcal P=\operatorname{span}\{e_{-j},e_{-j+1},\dots,e_j\},\qquad \dim\mathcal P=2j+1=\kappa .$$

By (8), $Le_j$ contains no $e_{j+1}$ and $Le_{-j}$ contains no $e_{-j-1}$. The interior modes are coupled to neighbours that lie in $\mathcal P$. Hence $L$ maps $\mathcal P$ into itself. The sector is fixed by the value of $j$:

- For odd $\kappa$, $j$ is an integer. The members of $\mathcal P$ are trigonometric polynomials in $\theta$ and are $2\pi$-periodic.
- For even $\kappa$, $j$ is half an odd integer. The members of $\mathcal P$ are trigonometric polynomials in $\theta/2$ built from odd multiples of $\theta/2$, and they are antiperiodic.

On $\mathcal P$, equation (7) becomes the matrix problem $M\mathbf c=\varepsilon\mathbf c$ for the vector $\mathbf c=(c_{-j},\dots,c_j)$. The matrix is tridiagonal, with

$$M_{m,m}=m^2,\qquad M_{m+1,m}=-\beta(j-m),\qquad M_{m,m+1}=-\beta(j+m+1). \tag{10}$$

## Step 4: show that the matrix has κ distinct real eigenvalues

To obtain $\kappa$ states we need $M$ to be diagonalisable. Let $D$ be the diagonal matrix with entries

$$d_m=\binom{2j}{j+m}^{1/2},\qquad\text{so that}\qquad \frac{d_{m+1}}{d_m}=\sqrt{\frac{j-m}{j+m+1}} .$$

The matrix $S=D^{-1}MD$ has the same eigenvalues as $M$. Its off-diagonal elements are $S_{m+1,m}=M_{m+1,m}\,d_m/d_{m+1}$ and $S_{m,m+1}=M_{m,m+1}\,d_{m+1}/d_m$. Substituting (10) gives

$$S_{m,m}=m^2,\qquad S_{m+1,m}=S_{m,m+1}=-\beta\sqrt{(j-m)(j+m+1)} . \tag{11}$$

Thus $S$ is real and symmetric. By the spectral theorem it has real eigenvalues and $\kappa$ independent eigenvectors, and so has $M$.

The eigenvalues are also distinct. For $-j\le m<j$ the factor multiplying $c_{m+1}$ in (9) is nonzero. Starting from $c_{-j-1}=0$, the recurrence therefore fixes all components of an eigenvector once $\varepsilon$ and $c_{-j}$ are given. Each eigenspace is one-dimensional, so the $\kappa$ independent eigenvectors belong to $\kappa$ different eigenvalues. We have obtained $\kappa$ states of the form (3), with energies

$$E=\varepsilon-\zeta,\qquad \det(\varepsilon\,\mathbb 1-M)=0 . \tag{12}$$

The reflection $\theta\to-\theta$ commutes with $L$ and maps $\mathcal P$ into itself. Since the eigenvalues are simple, each eigenvector obeys $c_{-m}=c_m$ or $c_{-m}=-c_m$, and it can be chosen real because $M$ and $\varepsilon$ are real. Up to a constant factor, $\phi$ is then a real sum of cosines or a real sum of sines. Counting the cosines and sines in $\mathcal P$ gives $(\kappa+1)/2$ even and $(\kappa-1)/2$ odd states for odd $\kappa$, and $\kappa/2$ of each parity for even $\kappa$.

## Step 5: locate the algebraic levels in the spectrum

We use the oscillation theorem for Hill's equation, which holds for a real, continuous, $2\pi$-periodic potential such as that in (1). It orders the levels and gives the number of zeros of a real eigenfunction in $0\le\theta<2\pi$:

- In the periodic sector, $E_0<E_1\le E_2<E_3\le E_4<\dots$, and the numbers of zeros are $0,2,2,4,4,\dots$
- In the antiperiodic sector, $E_0\le E_1<E_2\le E_3<\dots$, and the numbers of zeros are $1,1,3,3,\dots$

For an algebraic state, put $w=e^{i\theta}$ and write

$$\phi=e^{-ij\theta}\sum_{m=-j}^{j}c_m\,w^{\,j+m}.$$

The prefactor does not vanish, and the sum is a polynomial in $w$ of degree $2j=\kappa-1$. Different angles in $0\le\theta<2\pi$ give different values of $w$. Hence $\phi$, and with it $\psi$, has at most $\kappa-1$ zeros in this interval.

In the periodic list with odd $\kappa$, and in the antiperiodic list with even $\kappa$, the levels with at most $\kappa-1$ zeros are $E_0,\dots,E_{\kappa-1}$. These are $\kappa$ places, and Step 4 supplied $\kappa$ distinct energies to fill them. The algebraic levels are therefore the $\kappa$ lowest of their sector. In both lists the next inequality, $E_{\kappa-1}<E_\kappa$, is strict. It follows that the algebraic levels are nondegenerate and that no higher level gives an eigenvalue $\varepsilon$ of $M$.

## Step 6: show that the higher levels are paired

Take an eigenfunction $\phi=\sum_m c_me_m$ of a higher level in the same sector. Divide its coefficients into an upper tail ($m>j$), a centre ($|m|\le j$) and a lower tail ($m<-j$).

In (9) at $m=j+1$ the factor multiplying $c_j$ vanishes, so the equations with $m>j$ involve the upper tail alone. At $m=-j-1$ the factor multiplying $c_{-j}$ vanishes, so the equations with $m<-j$ involve the lower tail alone. At least one tail is nonzero, for otherwise $\varepsilon$ would be an eigenvalue of $M$. After a reflection, if needed, we may take the upper tail to be nonzero.

Now construct a function $\tilde\phi$ with the same upper tail, a vanishing lower tail and a centre $\tilde{\mathbf c}$ still to be found. All equations (9) with $|m|>j$ are satisfied. The remaining ones read

$$(M-\varepsilon\,\mathbb 1)\,\tilde{\mathbf c}=\beta\kappa\,c_{j+1}\,\mathbf u ,$$

where $\mathbf u$ is the unit vector belonging to $m=j$. By Step 5 the matrix on the left is invertible, so this system has a solution. The coefficients of $\tilde\phi$ decay faster than any power, and $\tilde\phi$ is a smooth eigenfunction.

Its mirror image $\tilde\phi(-\theta)$ has the same eigenvalue, a nonzero lower tail and no upper tail. The two functions are therefore linearly independent. A second-order linear equation has no more than two independent solutions, so the level is doubly degenerate. The sum and the difference of the two functions give one even and one odd state.

## Closed forms for small κ

Because $L$ is real, the real and imaginary parts of (8) can be taken separately. The real part is

$$L\cos m\theta=m^2\cos m\theta-\beta(j-m)\cos(m+1)\theta-\beta(j+m)\cos(m-1)\theta , \tag{13}$$

and the imaginary part is the same relation with sines in place of cosines. The wavefunctions below are not normalised.

**κ = 1.** Here $j=0$, the space $\mathcal P$ consists of the constants, and $L1=0$. The periodic ground state for $\eta=\sqrt\zeta$ is

$$\psi=e^{\sqrt\zeta\cos\theta},\qquad E=-\zeta .$$

**κ = 2.** Here $j=1/2$. In (13) with $m=1/2$, the last term contains $\cos(-\theta/2)=\cos(\theta/2)$, and its sine counterpart contains $\sin(-\theta/2)=-\sin(\theta/2)$. The two antiperiodic states are

$$\psi_0=e^{\beta\cos\theta}\cos\frac\theta2,\qquad E_0=\frac14-\beta-\zeta,$$

$$\psi_1=e^{\beta\cos\theta}\sin\frac\theta2,\qquad E_1=\frac14+\beta-\zeta .$$

**κ = 3.** Here $j=1$. The odd state obeys $L\sin\theta=\sin\theta$, so $E=1-\zeta$. For the even states, $L1=-2\beta\cos\theta$ and $L\cos\theta=\cos\theta-2\beta$. The secular equation is $\varepsilon(\varepsilon-1)-4\zeta=0$, and

$$\phi=2\beta-\varepsilon\cos\theta,\qquad \varepsilon=\frac{1\pm\sqrt{1+16\zeta}}{2}.$$

**κ = 5.** Here $j=2$. In the bases $(1,\cos\theta,\cos2\theta)$ and $(\sin\theta,\sin2\theta)$, with the image of each basis function written as a column, (13) gives

$$M_{\rm even}=\begin{pmatrix}0&-3\beta&0\\-4\beta&1&-4\beta\\0&-\beta&4\end{pmatrix},\qquad M_{\rm odd}=\begin{pmatrix}1&-4\beta\\-\beta&4\end{pmatrix}.$$

The odd block has the secular equation $(\varepsilon-1)(\varepsilon-4)-4\zeta=0$. Its roots and, from the second row, its eigenfunctions are

$$\varepsilon=\frac{5\pm\sqrt{9+16\zeta}}{2},\qquad \phi=(4-\varepsilon)\sin\theta+\beta\sin2\theta . \tag{14}$$

Expanding the determinant of the even block along its first row gives $\varepsilon[(\varepsilon-1)(\varepsilon-4)-4\zeta]-12\zeta(\varepsilon-4)=0$, that is,

$$\varepsilon^3-5\varepsilon^2+(4-16\zeta)\,\varepsilon+48\zeta=0 . \tag{15}$$

The cubic equals $48\zeta>0$ at $\varepsilon=0$ and $-16\zeta<0$ at $\varepsilon=4$. It therefore has one negative root, one root between 0 and 4, and one root above 4. With the coefficient of $\cos\theta$ set to 1, the first and third rows of the block give

$$\phi=-\frac{3\beta}{\varepsilon}+\cos\theta+\frac{\beta}{4-\varepsilon}\cos2\theta . \tag{16}$$

## Numerical illustration: a butadiene-type torsion

We quote energies as wavenumbers, that is, divided by $hc$. For the model (4) we assume $B$ = 2 cm⁻¹, $V_1$ = 600 cm⁻¹ and $V_2$ = 1800 cm⁻¹. These assumed values are chosen to make $\kappa$ an odd integer, and all numbers below belong to the model. Equations (2) and (5) give $\eta$ = 150, $\zeta$ = 900, $\beta$ = 30 and $\kappa$ = 5.

The slope of the potential is $V'(\theta)=\sin\theta\,(V_1/2+2V_2\cos\theta)$. Since $V_1<4V_2$, there is a trans minimum with $V(0)=0$ and a cis minimum with $V(\pi)=V_1$. The barriers between them lie at $\cos\theta=-V_1/(4V_2)$ and have the height

$$V_b=V_2\left(1+\frac{V_1}{4V_2}\right)^2,$$

which is 2112.5 cm⁻¹.

The five lowest torsional levels follow from (14), (15) and (6). For an independent comparison we diagonalise $H_{\rm tor}$ in the orthonormal basis $e^{im\theta}/\sqrt{2\pi}$, with integer $|m|$ up to 40. By (4), its diagonal elements are $Bm^2+(V_1+V_2)/2$. The elements connecting $m$ to $m\pm1$ are $-V_1/4$, and those connecting $m$ to $m\pm2$ are $-V_2/4$.

| $n$ | Parity | $\varepsilon_n$ | $W_n$, algebraic (cm⁻¹) | $W_n$, Fourier basis (cm⁻¹) |
|---|---|---|---|---|
| 0 | even | -119.0123 | 61.975 | 61.975 |
| 1 | odd | -57.5187 | 184.963 | 184.963 |
| 2 | even | 2.9996 | 305.999 | 305.999 |
| 3 | odd | 62.5187 | 425.037 | 425.037 |
| 4 | even | 121.0127 | 542.025 | 542.025 |
| 5, 6 | one of each | – | – | 656.906, 656.906 |
| 7, 8 | one of each | – | – | 769.617, 769.617 |

The algebraic energies agree with the five lowest eigenvalues in the Fourier basis to better than one part in $10^8$, as Step 5 requires. The torsional fundamental is $W_1-W_0$ = 122.99 cm⁻¹. By (16), the ground state is

$$\psi_0=e^{\beta\cos\theta}\left(a_0+\cos\theta+a_2\cos2\theta\right),$$

with $a_0$ = 0.75622 and $a_2$ = 0.24388.

All five algebraic levels lie below the cis minimum, the highest by 58.0 cm⁻¹. The next two energies lie between the cis minimum and the barrier top, and each carries one even and one odd state, as derived in Step 6.